Oguchi pair approximation for the spin-1/2 ferromagnet: a self-study guide

A pair of neighbouring spins is treated with its full quantum-mechanical interaction, while every other neighbour acts on it through its mean value. This gives an ordering temperature and a correlation between neighbours that survives above it. At each line marked PREDICT, cover the text below and write down your own next step before reading on.

1. Premises and conventions

Identical spins 1/2 sit on a lattice in which every site has z nearest neighbours, with z at least 2. The spin operators Sᵢ are dimensionless, so each component has eigenvalues +1/2 and −1/2. The Hamiltonian is

H = −2J Σ Sᵢ·Sⱼ − b Σ Sᵢz,  J > 0.   (1)

The first sum runs over nearest-neighbour bonds, each counted once. The second runs over sites. The energy b ≥ 0 is proportional to the applied field, and the z axis is chosen so that b favours positive Sz. With J > 0, parallel neighbours have the lower energy.

The spins are in thermal equilibrium at temperature T > 0. The magnetisation is uniform and lies along z:

⟨Sᵢ⟩ = (0, 0, m),  m ≥ 0.   (2)

Two dimensionless quantities will shorten the formulas:

x = J/(kB T),  u = h/(kB T),   (3)

where h is the effective field, an energy, found in the next section.

2. From the lattice to one pair

Pick two neighbouring sites, 1 and 2. The bond between them is kept as it stands. In every other bond that touches the pair, the outside spin is replaced by its mean value (2). This replacement is the approximation, and everything later follows from it and the premises above.

PREDICT: How many outside neighbours act on spin 1, and what field do they produce together?

Spin 1 has z neighbours, one of which is spin 2. The remaining z − 1 are outside the pair. For each of them,

−2J S₁·Sⱼ → −2J S₁·⟨Sⱼ⟩ = −2J m S₁z.

Adding z − 1 such terms and the applied field gives −h S₁z, with

h = b + 2(z − 1)J m.   (4)

Spin 2 has the same number of outside neighbours and feels the same h. Terms of (1) that contain neither S₁ nor S₂ do not affect the relative weights of the pair's states and are dropped. The pair Hamiltonian is therefore

Hp = −2J S₁·S₂ − h(S₁z + S₂z).   (5)

The number z − 1 matters. Using z here would count the bond between 1 and 2 twice, once as an operator and once as a mean field.

3. The four energy levels

PREDICT: Which two quantum numbers label the eigenstates of (5)?

Let S = S₁ + S₂ be the total spin of the pair. Squaring it gives

S² = S₁² + S₂² + 2 S₁·S₂.

Each single-spin square equals (1/2)(3/2) = 3/4. Hence

S₁·S₂ = (1/2)(S² − 3/2).   (6)

Two spins 1/2 combine to total spin 1, where S² = 2, or to total spin 0, where S² = 0. Equation (6) then gives

triplet: S₁·S₂ = 1/4,
singlet: S₁·S₂ = −3/4.

The operator S² commutes with Sz = S₁z + S₂z. The total spin and the eigenvalue M of Sz therefore label the eigenstates of Hp together. The levels are

triplet, M = +1:  E = −J/2 − h,
triplet, M = 0:  E = −J/2,
triplet, M = −1:  E = −J/2 + h,
singlet, M = 0:  E = +3J/2.   (7)

At h = 0 the singlet lies 2J above the triplet.

4. Magnetisation of the pair

PREDICT: Write the four Boltzmann factors, then remove a common factor so that the M = 0 triplet state has weight 1.

From (7) and (3) the Boltzmann factors are

exp(x/2 + u), exp(x/2), exp(x/2 − u), exp(−3x/2).

Dividing all four by exp(x/2) leaves thermal averages unchanged and gives the weights

exp(u), 1, exp(−u), exp(−2x).   (8)

Their sum is 1 + 2 cosh u + exp(−2x). The average of M is

⟨S₁z + S₂z⟩ = [exp(u) − exp(−u)] / [1 + 2 cosh u + exp(−2x)].

The numerator is 2 sinh u. Exchanging the labels 1 and 2 leaves Hp unchanged, so the two spins have equal averages, each half of this result:

⟨S₁z⟩ = g(u) = sinh u / (a + 2 cosh u),  a = 1 + exp(−2x).   (9)

Since x > 0, the number a lies between 1 and 2.

PREDICT: What condition now fixes m?

Sites 1 and 2 are equivalent to all the others, so their average must equal the m that was assigned to the outside spins. This is the self-consistency condition:

m = g(u),  u = [b + 2(z − 1)J m]/(kB T).   (10)

5. When does a spontaneous magnetisation exist?

Set b = 0. Then u = 2(z − 1)x m, and (10) has the solution m = 0 at every temperature. The question is when a positive solution exists as well. The ordering temperature Tc is defined as the temperature below which it does.

PREDICT: Is it enough to compare the slopes of the two sides of (10) at m = 0? What property of g would make it enough?

It is enough if g bends downward for all u > 0. To check this, differentiate (9):

g′(u) = [cosh u (a + 2 cosh u) − 2 sinh² u] / (a + 2 cosh u)².

Because cosh² u − sinh² u = 1, this becomes

g′(u) = (a cosh u + 2)/(a + 2 cosh u)².   (11)

A second differentiation gives

g″(u) = sinh u [a(a + 2 cosh u) − 4(a cosh u + 2)] / (a + 2 cosh u)³
= sinh u [a² − 8 − 2a cosh u] / (a + 2 cosh u)³.   (12)

Since a < 2, the difference a² − 8 is negative, and −2a cosh u is negative too. Thus g″ < 0 for every u > 0, and g is strictly concave there.

Three facts now settle the matter.

First, g(0) = 0 and g is strictly concave, so the ratio g/m falls steadily as m grows from zero.

Second, the limit of this ratio at m → 0 is the initial slope

s = 2(z − 1)x g′(0).

Third, 2 sinh u < a + 2 cosh u, so g stays below 1/2. At m = 1/2 the ratio g/m is therefore below 1.

If s ≤ 1, the ratio is below 1 for every m > 0, and no positive solution exists. If s > 1, the ratio starts above 1 and ends below 1, so it passes through 1 once. There is then one positive solution.

The magnetisation also vanishes continuously at s = 1. To see this, choose any fixed m₁ > 0. At s = 1 the ratio g/m at m₁ is below 1. By continuity in temperature it is still below 1 for temperatures slightly lower. The positive solution then lies below m₁. As m₁ can be taken as small as one likes, the solution tends to zero when the temperature rises to the point where s = 1.

6. The ordering temperature

PREDICT: Evaluate g′(0) from (11), and write the condition s = 1.

At u = 0, cosh u = 1, so

g′(0) = (a + 2)/(a + 2)² = 1/(a + 2) = 1/[3 + exp(−2x)].   (13)

The slope is therefore

s = 2(z − 1)x / [3 + exp(−2x)].   (14)

Lowering T raises x. The numerator of (14) then grows and the denominator shrinks, so s increases steadily, from 0 at x → 0 without bound as x → ∞. It equals 1 at one temperature. Below this temperature s > 1 and a spontaneous magnetisation exists. Above it s < 1 and none exists. Hence Tc obeys

2(z − 1)J/(kB Tc) = 3 + exp[−2J/(kB Tc)].   (15)

This is the Oguchi condition for spin 1/2. The 3 counts the triplet states, and the exponential is the weight of the singlet relative to one of them.

PREDICT: What would (15) say if z were 1?

The left side would be zero and the right side at least 3. There would be no solution, so an isolated pair does not order in this description.

7. Comparison with the Weiss field

The Weiss approximation replaces all z neighbours of a single spin by their mean values. At b = 0 the spin then has the Hamiltonian −hW S₁z, with hW = 2zJ m. Its two levels are −hW/2 and +hW/2, which gives

m = (1/2) tanh[hW/(2kB T)].   (16)

For positive argument the hyperbolic tangent is concave, and the right side of (16) stays below 1/2. The slope argument of Section 5 therefore applies again. For small m the right side is zJ m/(2kB T). Setting the slope to 1 gives

kB TW = zJ/2.   (17)

PREDICT: For the same J, does the pair approximation give a higher or a lower ordering temperature?

Evaluate the slope (14) at TW, where x = 2/z. The numerator is 4(z − 1)/z = 4 − 4/z. The denominator is 3 + exp(−4/z). For every y other than zero, exp(−y) > 1 − y. With y = 4/z,

3 + exp(−4/z) > 4 − 4/z.

So s < 1 at TW. The system in the pair approximation is still disordered at the Weiss temperature, and

Tc < TW.   (18)

For z = 6, equation (15) gives kB Tc = 2.86 J, while (17) gives 3J.

8. Response to a small field above Tc

The Weiss temperature has a second role within the pair approximation. Take T > Tc and a small b > 0. Then m and u are small, and (13) allows the linear form g(u) = u/[3 + exp(−2x)]. The self-consistency condition (10) becomes

m kB T [3 + exp(−2x)] = b + 2(z − 1)J m.

Solving for m gives

m/b = 1 / { kB T [3 + exp(−2x)] − 2(z − 1)J }.   (19)

The denominator is positive above Tc and vanishes at Tc, by (15). The response to a small field therefore diverges at the temperature where the spontaneous magnetisation sets in.

PREDICT: What does the denominator become at high temperature?

Use exp(−2x) = 1 − 2x + terms of order x². Since kB T x = J,

kB T [3 + exp(−2x)] = 4kB T − 2J + terms that vanish as T → ∞.

Subtracting 2(z − 1)J leaves 4kB T − 2zJ. At high temperature the response thus approaches the Curie–Weiss form

m/b = 1/[4kB(T − θ)],  θ = zJ/(2kB) = TW.   (20)

The pair approximation separates two temperatures that coincide in the Weiss approximation: the θ obtained by extrapolating from high temperature, and the lower Tc at which order appears.

9. Correlation of neighbours above Tc

PREDICT: Above Tc and at b = 0 the magnetisation is zero. Is ⟨S₁·S₂⟩ then zero as well?

In the Weiss approximation different sites are independent, so ⟨S₁·S₂⟩ = ⟨S₁⟩·⟨S₂⟩ = m², which vanishes at b = 0 above TW. In the pair approximation the bond operator is still present. With m = 0 and b = 0, equation (4) gives h = 0, and the weights (8) become 1, 1, 1 and exp(−2x). The triplet value 1/4 enters three times and the singlet value −3/4 once:

⟨S₁·S₂⟩ = [3(1/4) − (3/4) exp(−2x)] / [3 + exp(−2x)].

Taking out the factor 3/4 gives

⟨S₁·S₂⟩ = (3/4) [1 − exp(−2J/(kB T))] / [3 + exp(−2J/(kB T))],  T ≥ Tc.   (21)

This is positive: neighbours prefer to be parallel even without a magnetisation. As T rises, exp(−2x) grows towards 1, the numerator falls and the denominator rises. The correlation therefore decreases steadily and tends to zero.

PREDICT: How can (21) be checked against the full lattice at high temperature?

For small x the numerator of (21) is (3/4)(2x) and the denominator is 4, to leading order. This gives

⟨S₁·S₂⟩ = 3x/8 + terms of order x².   (22)

Now take the full Hamiltonian (1) on a finite lattice at b = 0 and expand its Boltzmann operator to first order in 1/(kB T). Let ⟨…⟩₀ be the average with equal weight for all states. Since ⟨S₁·S₂⟩₀ = 0, the first-order result is

2x Σ ⟨(S₁·S₂)(Sᵢ·Sⱼ)⟩₀,

summed over all bonds. A bond other than 1–2 contains at least one site outside the pair. The spin of that site appears once, and its average with equal weights is zero. The bond 1–2 alone contributes:

2x ⟨(S₁·S₂)²⟩₀ = 2x [3(1/16) + 9/16]/4 = 3x/8.

This agrees with (22), so the pair approximation reproduces the first-order correlation of the full lattice.

The correlation also fixes the exchange energy. Each site belongs to z bonds and each bond to two sites, so there are z/2 bonds per spin. With the average (21) on every bond,

E/N = −2J (z/2) ⟨S₁·S₂⟩ = −zJ ⟨S₁·S₂⟩,  T ≥ Tc, b = 0.   (23)

10. Numerical illustration: a body-centred cubic ferromagnet

Consider a model ferromagnet with spins 1/2 on a body-centred cubic lattice, where z = 8, and with an assumed ordering temperature Tc = 0.88 K. The task is to find J and the correlation that remains at Tc.

PREDICT: Which form does (15) take, and what is a good starting value for x = J/(kB Tc)?

With z − 1 = 7, equation (15) reads

f(x) = 14x − 3 − exp(−2x) = 0.   (24)

The Weiss relation (17) supplies the starting value x₀ = 2/8 = 1/4. One Newton step uses f′(x) = 14 + 2 exp(−2x):

x₁ = x₀ − f(x₀)/f′(x₀) = 0.2570.

The root of (24), found numerically, is

J/(kB Tc) = 0.2570,  or kB Tc = 3.89 J.

For the same J the Weiss result would be kB TW = 4J. Multiplying the root by the assumed Tc gives the exchange constant of the model:

J/kB = 0.226 K,  J = 0.0195 meV.

Had the Weiss relation been used to read J from the same Tc, the result would have been J/kB = 0.220 K. The pair approximation needs the larger J, as (18) requires.

PREDICT: Where does the high-temperature response of this model extrapolate to, above or below Tc?

By (20), θ = 8J/(2kB) = 0.905 K, which lies above Tc.

The correlation at Tc follows from (21) with the same root:

⟨S₁·S₂⟩ = 0.0838.

The largest possible value is the triplet value 1/4, reached on every bond when all spins are parallel. The neighbours thus retain a fraction 0.335 of full alignment at the temperature where the magnetisation vanishes. Equation (23) converts this into an exchange energy per spin of

E/(N kB) = −8 (J/kB) ⟨S₁·S₂⟩ = −0.152 K,

whereas the Weiss approximation gives zero at its ordering temperature.